# Vacuum tunnelling from the K valley of monolayer MoS2: verification in Python

```python
# Result under test: a Bloch state at the K point of a hexagonal sheet, with
# total energy -phi relative to vacuum, decays into vacuum with the amplitude
# constant kappa_K = sqrt(2 m phi/hbar^2 + K^2), where K = 4 pi/(3 a).
# phi: depth below vacuum (eV); a: lattice constant (nm); kappa: 1/nm.
# kappa_0 is the value for zero in-plane momentum; d is the vacuum gap (nm).
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import digamma

phi, a, d = 4.3, 0.316, 1.0
band_mass, temperature, density = 0.5, 300.0, 1e12
c = 2 * sc.m_e * sc.e / sc.hbar**2 * 1e-18       # 1/(eV nm^2)
K = 4 * np.pi / (3 * a)
kappa_0 = np.sqrt(c * phi)
kappa_K = np.sqrt(c * phi + K**2)
delta = kappa_K - kappa_0
barrier = phi + K**2 / c

# Reciprocal lattice from the direct lattice; rows of B are b1 and b2.
A = a * np.array([[1.0, 0.0], [0.5, np.sqrt(3) / 2]])
B = 2 * np.pi * np.linalg.inv(A).T
integers = np.array([(i, j) for i in range(-4, 5) for j in range(-4, 5)])
K_frac = np.array([2 / 3, 1 / 3])
lengths = np.sort(np.linalg.norm((integers + K_frac) @ B, axis=1))
assert np.allclose(lengths[:3], K, rtol=1e-10)
assert np.isclose(lengths[3], 2 * K, rtol=1e-10)

# Model sheet: plane waves in the plane, finite differences along z.
# At fixed total energy the potential strength is the eigenvalue.
h = 0.01
z = np.arange(-150, 151) * h
profile = np.exp(-(z / 0.1)**4)
inside = profile > 1e-14
n_z = len(z)
second_difference = (2 * np.eye(n_z) - np.eye(n_z, k=1)
                     - np.eye(n_z, k=-1)) / h**2
star = {(1, 0), (0, 1), (-1, -1)}


def sheet_state(k_frac, character):
    """Return |k+G|, components c_G(z) and potential strength."""
    p = integers + k_frac
    q = np.linalg.norm(p @ B, axis=1)
    p, q = p[q < 2.7 * K], q[q < 2.7 * K]
    U = np.eye(len(q), dtype=complex)
    for i in range(len(q)):
        for j in range(len(q)):
            step = tuple(int(x) for x in np.rint(p[i] - p[j]))
            if step in star:
                U[i, j] = 0.12 * np.exp(0.3j)
            elif (-step[0], -step[1]) in star:
                U[i, j] = 0.12 * np.exp(-0.3j)
    green = np.array([np.linalg.inv(second_difference
                      + (x**2 + c * phi) * np.eye(n_z))[:, inside]
                      for x in q]).astype(complex)
    rotated = np.column_stack([-p[:, 1], p[:, 0] - p[:, 1]])
    target = [int(np.argmin(np.sum((p - r)**2, axis=1))) for r in rotated]

    def project(f):
        total, g = f.copy(), f.copy()
        for turn in (1, 2):
            new = np.empty_like(g)
            new[target] = g
            g = new
            total = total + np.exp(2j * np.pi * character * turn / 3) * g
        return total / 3

    rng = np.random.default_rng(4)
    start = rng.normal(size=len(q)) + 1j * rng.normal(size=len(q))
    f = project(start[:, None] * np.exp(-10 * np.abs(z))[None, :])
    f /= np.linalg.norm(f)
    for _ in range(150):
        source = (U @ f)[:, inside] * profile[inside]
        new = project(np.matmul(green, source[:, :, None])[:, :, 0])
        mu = np.linalg.norm(new)
        new /= mu
        change = np.linalg.norm(new - f)
        f = new
    assert change < 1e-8
    return q, f, 1 / mu


def tail_constant(dens):
    i, j = np.argmin(abs(z - 0.6)), np.argmin(abs(z - 1.0))
    return np.log(dens[i] / dens[j]) / (2 * (z[j] - z[i]))


numerical_K = []
for character in range(3):
    q, f, strength = sheet_state(K_frac, character)
    dens = np.sum(abs(f)**2, axis=0)
    numerical_K.append(tail_constant(dens))
    if character == 0:
        q_ref, f_ref, strength_ref, dens_ref = q, f, strength, dens
q_gamma, f_gamma, _ = sheet_state(np.zeros(2), 0)
numerical_gamma = tail_constant(np.sum(abs(f_gamma)**2, axis=0))
# Grid error of the decay constant is about (kappa h)^2/24, near 0.1 %.
assert np.allclose(numerical_K, kappa_K, rtol=3e-3)
assert np.isclose(numerical_gamma, kappa_0, rtol=3e-3)

# A weak potential (1 % of the sheet potential) supplies momentum K and
# drives a component of zero in-plane momentum, to first order. Simplified:
# only the uniform part of the sheet potential acts on this component, and
# only one of the three leading waves of the character-0 state drives it.
leading = int(np.argmin(q_ref))
operator = (second_difference + c * phi * np.eye(n_z)
            - strength_ref * np.diag(profile))
slow = np.linalg.solve(operator.astype(complex),
                       0.01 * strength_ref * profile * f_ref[leading])
slow_dens = abs(slow)**2
slow_constant = tail_constant(slow_dens)
assert np.isclose(slow_constant, kappa_0, rtol=3e-3)
i0 = int(np.argmin(abs(z - 0.3)))
eta_model = slow_dens[i0] / dens_ref[i0]
assert eta_model < 1
takeover_formula = np.log(1 / eta_model) / (2 * delta)
log_ratio = np.log(slow_dens[i0:i0 + 110] / dens_ref[i0:i0 + 110])
crossing = int(np.argmax(log_ratio > 0))
assert crossing > 0
fraction = -log_ratio[crossing - 1] / (log_ratio[crossing]
                                      - log_ratio[crossing - 1])
takeover_numerical = (crossing - 1 + fraction) * h
# Faster components still present near the sheet shift it slightly.
assert abs(takeover_numerical - takeover_formula) < 0.02

# Coupling of two equal sheets: the level splitting follows the amplitude.
width, fine = 0.3, 0.005
k_in = brentq(lambda k: k * np.tan(k * width / 2) - kappa_K,
              0.1, np.pi / width - 1e-6)


def splitting(gap):
    half = gap / 2 + width + 0.6
    n = int(round(2 * half / fine))
    x = -half + (np.arange(n) + 0.5) * fine
    well = (abs(x) > gap / 2) & (abs(x) < gap / 2 + width)
    diagonal = 2 / fine**2 - (k_in**2 + kappa_K**2) * well
    e = eigh_tridiagonal(diagonal, -np.ones(n - 1) / fine**2,
                         eigvals_only=True, select='i', select_range=(0, 1))
    return (e[1] - e[0]) / c


split_near, split_far = splitting(0.4), splitting(0.6)
coupling_constant = np.log(split_near / split_far) / 0.2
assert np.isclose(coupling_constant, kappa_K, rtol=1e-2)

# Image energy between two ideal metal planes, checked by image charges.
# It diverges at the planes, and the rate factor depends strongly on that.
def image_shape(s):
    return 2 * np.euler_gamma + digamma(s) + digamma(1 - s)


n = np.arange(1, 100001)
explicit = -1 / 0.3 + np.sum(2 / n - 1 / (n - 0.3) - 1 / (n + 0.3))
assert np.isclose(explicit, image_shape(0.3), atol=1e-8)
s = (np.arange(20000) + 0.5) / 20000
image = sc.e / (16 * np.pi * sc.epsilon_0 * d * 1e-9) * image_shape(s)
image_mid = np.interp(0.5, s, image)


def mean_kappa(height, potential):
    return np.mean(np.sqrt(c * np.maximum(height + potential, 0)))


image_0, image_K = mean_kappa(phi, image), mean_kappa(barrier, image)
drop = 0.5
field_0, field_K = mean_kappa(phi, -drop * s), mean_kappa(barrier, -drop * s)

# Boltzmann average over momenta q around K, at constant prefactor.
kT = sc.k * temperature / sc.e
sigma = np.sqrt(c * band_mass * kT / 2)
axis = np.linspace(-6 * sigma, 6 * sigma, 401)
qx, qy = np.meshgrid(axis, axis)
q2 = qx**2 + qy**2
weight = np.exp(-q2 / (2 * sigma**2))
kappa_q = np.sqrt(c * (phi - q2 / (c * band_mass)) + (K + qx)**2 + qy**2)
thermal = np.sum(weight * np.exp(-2 * d * (kappa_q - kappa_K))) / weight.sum()
band_density = 4 * sigma**2 / (2 * np.pi) * 1e14   # two spins, two valleys

strained = np.sqrt(c * phi + (K / 1.01)**2)
deeper = np.sqrt(c * (phi + 0.2) + K**2)
metal_fermi = 5.5
break_even = np.exp(-2 * delta * d)

print(f"Depth below vacuum: {phi:.1f} eV")
print(f"Lattice constant (rough): {a:.3f} nm")
print(f"2m/hbar^2: {c:.3f} 1/(eV nm^2)")
print(f"K = shortest |K+G|: {K:.2f} 1/nm")
print(f"Number of shortest waves: {np.sum(np.isclose(lengths, K))}")
print(f"Next |K+G|: {lengths[3]:.2f} 1/nm")
print(f"kappa_0^2: {kappa_0**2:.1f} 1/nm^2")
print(f"K^2: {K**2:.1f} 1/nm^2")
print(f"kappa_K^2: {kappa_K**2:.1f} 1/nm^2")
print(f"kappa_0: {kappa_0:.2f} 1/nm")
print(f"kappa_K: {kappa_K:.2f} 1/nm")
print(f"kappa of next waves: {np.sqrt(c*phi + lengths[3]**2):.2f} 1/nm")
print(f"kappa_K - kappa_0: {delta:.2f} 1/nm")
print(f"In-plane energy hbar^2 K^2/2m: {K**2/c:.2f} eV")
print(f"Equivalent normal barrier: {barrier:.2f} eV")
for m, value in enumerate(numerical_K):
    print(f"Model sheet at K, character {m}: {value:.2f} 1/nm")
print(f"Model sheet at Gamma: {numerical_gamma:.2f} 1/nm")
print(f"Decay of two-sheet splitting: {coupling_constant:.2f} 1/nm")
print(f"Gap d: {d:.1f} nm")
print(f"exp(-2 kappa_0 d): {np.exp(-2*kappa_0*d):.2e}")
print(f"exp(-2 kappa_K d): {np.exp(-2*kappa_K*d):.2e}")
print(f"Ratio K to zero momentum: {break_even:.2e}")
print(f"Distance per decade, kappa_0: {np.log(10)/(2*kappa_0):.3f} nm")
print(f"Distance per decade, kappa_K: {np.log(10)/(2*kappa_K):.3f} nm")
print(f"Scattered weight that breaks even at d: {break_even:.2e}")
print(f"Takeover distance for weight 1e-3: {np.log(1e3)/(2*delta):.2f} nm")
print(f"Model with 1 % scatterer, slow tail: {slow_constant:.2f} 1/nm")
print(f"Its slow weight 0.3 nm from mid-plane: {eta_model:.2e}")
print(f"Takeover beyond that point, formula: {takeover_formula:.3f} nm")
print(f"Takeover beyond that point, model: {takeover_numerical:.3f} nm")
print(f"Image energy at mid-gap: {image_mid:.2f} eV")
print(f"Mean kappa with image, zero momentum: {image_0:.2f} 1/nm")
print(f"Mean kappa with image, K: {image_K:.2f} 1/nm")
print(f"Rate factor from image, K: {np.exp(2*d*(kappa_K-image_K)):.1f}")
print(f"Potential drop: {drop:.1f} V; field: {drop/d*10:.1f} MV/cm")
print(f"Mean kappa with field, zero momentum: {field_0:.2f} 1/nm")
print(f"Mean kappa with field, K: {field_K:.2f} 1/nm")
print(f"Rate factor from field, K: {np.exp(2*d*(kappa_K-field_K)):.2f}")
print(f"Temperature: {temperature:.0f} K; band mass: {band_mass:.1f} m_e")
print(f"Thermal momentum spread per axis: {sigma:.2f} 1/nm")
print(f"Rate factor from thermal spread: {thermal:.2f}")
print(f"Electron density: {density:.1e} 1/cm^2")
print(f"Effective band density: {band_density:.2e} 1/cm^2")
print(f"Density ratio (degeneracy): {density/band_density:.3f}")
print(f"kappa_K change, lattice +1 %: {strained-kappa_K:.2f} 1/nm")
print(f"kappa_K change, depth +0.2 eV: {deeper-kappa_K:.2f} 1/nm")
print(f"Free-electron metal, Fermi energy: {metal_fermi:.1f} eV (rough)")
print(f"Its Fermi wave number: {np.sqrt(c*metal_fermi):.2f} 1/nm")
print("all assertions hold")
```

Running it gives:

```
Depth below vacuum: 4.3 eV
Lattice constant (rough): 0.316 nm
2m/hbar^2: 26.247 1/(eV nm^2)
K = shortest |K+G|: 13.26 1/nm
Number of shortest waves: 3
Next |K+G|: 26.51 1/nm
kappa_0^2: 112.9 1/nm^2
K^2: 175.7 1/nm^2
kappa_K^2: 288.6 1/nm^2
kappa_0: 10.62 1/nm
kappa_K: 16.99 1/nm
kappa of next waves: 28.56 1/nm
kappa_K - kappa_0: 6.36 1/nm
In-plane energy hbar^2 K^2/2m: 6.69 eV
Equivalent normal barrier: 10.99 eV
Model sheet at K, character 0: 16.97 1/nm
Model sheet at K, character 1: 16.97 1/nm
Model sheet at K, character 2: 16.97 1/nm
Model sheet at Gamma: 10.62 1/nm
Decay of two-sheet splitting: 16.98 1/nm
Gap d: 1.0 nm
exp(-2 kappa_0 d): 5.92e-10
exp(-2 kappa_K d): 1.76e-15
Ratio K to zero momentum: 2.97e-06
Distance per decade, kappa_0: 0.108 nm
Distance per decade, kappa_K: 0.068 nm
Scattered weight that breaks even at d: 2.97e-06
Takeover distance for weight 1e-3: 0.54 nm
Model with 1 % scatterer, slow tail: 10.62 1/nm
Its slow weight 0.3 nm from mid-plane: 4.44e-03
Takeover beyond that point, formula: 0.426 nm
Takeover beyond that point, model: 0.427 nm
Image energy at mid-gap: -1.00 eV
Mean kappa with image, zero momentum: 6.83 1/nm
Mean kappa with image, K: 14.09 1/nm
Rate factor from image, K: 331.9
Potential drop: 0.5 V; field: 5.0 MV/cm
Mean kappa with field, zero momentum: 10.31 1/nm
Mean kappa with field, K: 16.79 1/nm
Rate factor from field, K: 1.48
Temperature: 300 K; band mass: 0.5 m_e
Thermal momentum spread per axis: 0.41 1/nm
Rate factor from thermal spread: 1.27
Electron density: 1.0e+12 1/cm^2
Effective band density: 1.08e+13 1/cm^2
Density ratio (degeneracy): 0.093
kappa_K change, lattice +1 %: -0.10 1/nm
kappa_K change, depth +0.2 eV: 0.15 1/nm
Free-electron metal, Fermi energy: 5.5 eV (rough)
Its Fermi wave number: 12.01 1/nm
all assertions hold
```
